# Partial-wave convergence of the contact density of two charged particles

**1. A case in closed form: Hooke's atom**

Atomic units are used in the algebra. Two particles of unit mass, with charge product $q$, move in a harmonic trap:

$$H=-\tfrac12(\nabla_1^2+\nabla_2^2)+\tfrac12\omega^2(r_1^2+r_2^2)+\frac{q}{u},\qquad u=r_{12}.\tag{1}$$

The value $q=+1$ describes a singlet electron pair and $q=-1$ an electron with a positron. With $\mathbf R=(\mathbf r_1+\mathbf r_2)/2$ and $\mathbf u=\mathbf r_1-\mathbf r_2$ one has $r_1^2+r_2^2=2R^2+u^2/2$ and $\frac12(\nabla_1^2+\nabla_2^2)=\frac14\nabla_R^2+\nabla_u^2$, so $H$ separates. The centre of mass has the ground state $e^{-\omega R^2}$ with energy $3\omega/2$. For the relative s wave $\phi=g(u)e^{-\omega u^2/4}$, differentiation gives $\nabla_u^2\phi=[g''+(2/u-\omega u)g'+(\omega^2u^2/4-3\omega/2)g]e^{-\omega u^2/4}$, and with $\epsilon=E-3\omega$

$$-g''-(2/u-\omega u)g'+qg/u=\epsilon g.\tag{2}$$

Inserting $g=\sum a_nu^n$, the power $u^{-1}$ gives $2a_1=qa_0$, and the power $u^n$ gives $(n+2)(n+3)a_{n+2}=qa_{n+1}+(\omega n-\epsilon)a_n$. For $q=1$ the series ends at $n=1$ if $a_2=0$, which needs $\epsilon=\frac12$, and $a_3=0$, which needs $\omega=\epsilon$. Since $R^2+u^2/4=(r_1^2+r_2^2)/2$, the nodeless state at $\omega=\frac12$ is

$$\psi=N\,(1+\tfrac12u)\,e^{-(r_1^2+r_2^2)/4},\qquad E=2.\tag{3}$$

The quantity of interest is the contact density. The partial waves of an S state are taken about the origin, with $x=\cos\theta$ and $\theta$ the angle between $\mathbf r_1$ and $\mathbf r_2$:

$$\delta=\langle\delta(\mathbf r_{12})\rangle=\int|\psi(\mathbf r,\mathbf r)|^2d^3r,\qquad\psi=\sum_l\psi_l(r_1,r_2)P_l(x).\tag{4}$$

By the addition theorem, wave $l$ consists of products of two orbitals of angular momentum $l$, so keeping $l\le L$ with complete radial freedom is the orbital basis with highest angular momentum $L$. The Gaussian in (3) does not depend on $\theta$, and the constant 1 enters only the wave $l=0$, so what is needed are the waves $u_l$ of $u$.

They follow from $u=u^2\cdot u^{-1}$. Let $s=r_<$ and $t=r_>$, so that $u^2=s^2+t^2-2stx$ and $u^{-1}=\sum_kc_kP_k$ with $c_k=s^k/t^{k+1}$. The recurrence $xP_k=[(k+1)P_{k+1}+kP_{k-1}]/(2k+1)$ shows that multiplication by $x$ turns coefficients $c_l$ into

$$(xc)_l=\frac{l}{2l-1}c_{l-1}+\frac{l+1}{2l+3}c_{l+1}.\tag{5}$$

In $u_l=(s^2+t^2)c_l-2st(xc)_l$ the terms in $s^{l+2}/t^{l+1}$ carry $1-\frac{2l+2}{2l+3}$ and those in $s^l/t^{l-1}$ carry $1-\frac{2l}{2l-1}$:

$$u_l=\frac{1}{2l+3}\frac{s^{l+2}}{t^{l+1}}-\frac{1}{2l-1}\frac{s^l}{t^{l-1}}.\tag{6}$$

As an integral of $uP_l$ over $x$, $u_l$ is continuous in $s$ and $t$, so (6) also holds at $s=t=r$. With $\lambda=l+\frac12$ one has $(2l+3)(2l-1)=4(\lambda^2-1)$, and

$$u_l(r,r)=r\Big[\frac1{2l+3}-\frac1{2l-1}\Big]=-\frac{r}{\lambda^2-1}.\tag{7}$$

At coalescence $\theta=0$ and $P_l(1)=1$, so the truncated function is the plain sum of the coefficients, which have one sign for $l\ge1$. The sum telescopes. The terms $1/(2l-1)$ with $l\ge2$ cancel the terms $1/(2l+3)$ with $l\le L-2$, and those with $l=0,1$ are $-1$ and $+1$ and cancel each other:

$$\sum_{l\le L}u_l(r,r)=r\,s_L,\qquad s_L=\frac1{2L+1}+\frac1{2L+3}=\frac{L+1}{(L+1)^2-\frac14}.\tag{8}$$

The truncated $u$ is $rs_L$ where the true $u$ is zero. The cusp is rounded off at an angle of about $1/(L+1)$, which is a distance $r/(L+1)$. Projecting (3) on $l\le L$, without renormalising, gives $Ne^{-r^2/2}(1+\frac12rs_L)$ at coalescence, and so

$$\delta_L/\delta=1+\langle r\rangle_c\,s_L+\tfrac14\langle r^2\rangle_c\,s_L^2,\tag{9}$$

where $\langle r^n\rangle_c$ is the moment over the normalised coalescence density $|\psi(\mathbf r,\mathbf r)|^2/\delta$. Equation (9) holds for every $L$. Since $s_L=(L+1)^{-1}+O(L^{-3})$, the error falls as $1/L$.

**2. The general S state, projected**

Let $\psi$ be a real normalised S state of two unit-mass particles in a central field, with $\psi(\mathbf r,\mathbf r)\ne0$. A triplet electron pair is excluded, since its spatial function vanishes at coalescence and $\delta=0$ at every $L$. The structure assumed near $u=0$, for $r>0$, is $\psi=f+ug$ with $f$ and $g$ analytic in the Cartesian coordinates, as in the series solution of (2); away from $u=0$ the function is taken to be analytic wherever neither particle is at the centre. Write $\psi_0=\psi(\mathbf r,\mathbf r)$ and $g=\gamma\psi_0$ at $u=0$. In $H\psi$ the terms that diverge as $1/u$ are $q\psi_0/u$ and $-\gamma\psi_0\nabla_u^2u=-2\gamma\psi_0/u$. They must cancel, which is the Kato cusp condition

$$\gamma=q/2.\tag{10}$$

The value of $\psi_l$ at coalescence depends on $\psi$ on the slice $r_1=r_2=r$. Rotational invariance makes $f$ and $g$ functions of $r_1^2$, $r_2^2$ and $\mathbf r_1\cdot\mathbf r_2$, which on the slice means of $r$ and of $u^2=2r^2(1-x)$. Hence on the slice $\psi=f(r,x)+\gamma\psi_0u+g_3(r)u^3+\dots$. A function analytic in $x$ on $[-1,1]$ has exponentially falling Legendre coefficients, so power-law tails come from the odd powers of $u$.

The $u^3$ coefficients follow from $u^3=2r^2(1-x)u$ with (5) and (7). In terms of $\lambda$ the weights in (5) are $w_\mp=(\lambda\mp\frac12)/[2(\lambda\mp1)]$, and $u_{l\mp1}=-r/[\lambda(\lambda\mp2)]$. Over the common denominator $2\lambda(\lambda^2-1)(\lambda^2-4)$ the numerator of $[(1-x)u]_l/(-r)$ is

$$2\lambda(\lambda^2-4)-(\lambda-\tfrac12)(\lambda+1)(\lambda+2)-(\lambda+\tfrac12)(\lambda-1)(\lambda-2).$$

The two products are $\lambda^3\pm\frac52\lambda^2+\frac12\lambda\mp1$ and sum to $2\lambda^3+\lambda$, which leaves $-9\lambda$:

$$(u^3)_l=\frac{9r^3}{(\lambda^2-1)(\lambda^2-4)}.\tag{11}$$

The tail beyond $L$ is $3r^3/(L+1)^3$ to leading order. Each further factor $1-x$ lowers the order by at least two again. For a sequence $c_l$ smooth in $\lambda$, Taylor expansion gives $c_l-w_-c_{l-1}-w_+c_{l+1}\simeq(1-w_--w_+)c+(w_--w_+)c'-\frac12c''$, where $1-w_--w_+=O(\lambda^{-2})$ and $w_--w_+=O(\lambda^{-1})$.

The projected function at coalescence is therefore $\psi_0(1+\gamma rs_L)+O(L^{-3})$. Squaring and integrating over $\mathbf r$, on the assumption that the remainder may be integrated term by term (the centre $r=0$, where a nucleus would sit, is suppressed by $r^2dr$),

$$\delta_L/\delta=1+2\gamma\langle r\rangle_c\,s_L+\gamma^2\langle r^2\rangle_c\,s_L^2+O(L^{-3}).\tag{12}$$

By (7) and (8), $s_l-s_{l-1}=-1/(\lambda^2-1)$ and $s_l+s_{l-1}=2/\lambda+O(\lambda^{-3})$. The $u^3$ term adds $O(\lambda^{-4})$ by (11). The increments are

$$\frac{\delta_l-\delta_{l-1}}{\delta}=-\frac{1}{\lambda^2-1}\Big[2\gamma\langle r\rangle_c+\frac{2\gamma^2\langle r^2\rangle_c}{\lambda}\Big]+O(\lambda^{-4}).\tag{13}$$

Normalisation enters later. Setting $s/t=e^{-y/\lambda}$ in (6) and expanding $s^2/t^2\simeq1-2y/\lambda$ gives $u_l\simeq-te^{-y}(1+y)/\lambda^2$. The wave has height $r/\lambda^2$ in a strip $|r_1-r_2|\sim r/\lambda$, and $\int P_l^2dx=1/\lambda$, so its norm is of order $\lambda^{-4}\lambda^{-1}\lambda^{-1}=\lambda^{-6}$. Gauss–Legendre quadrature of (6) over $s/t$ gives the exponent 6.000 between $l=30$ and $60$. The missing norm is $O(L^{-5})$ and changes neither (12) nor (13).

The leading terms are

$$\delta_l-\delta_{l-1}\simeq-\frac{2\gamma\langle r\rangle_c\,\delta}{(l+\frac12)^2},\qquad\delta_L-\delta\simeq\frac{2\gamma\langle r\rangle_c\,\delta}{L+1}.\tag{14}$$

At large $L$ the truncation fills in the Coulomb hole of electrons, so $\delta_L$ lies above $\delta$, and cuts off the peak of the electron–positron pair, so $\delta_L$ lies below. The expansion parameter is $\gamma r/(L+1)$, with $r$ the distance from the expansion centre. The law is derived here for one-centre expansions, it is worse the farther from the centre the particles meet, and it has no claim to accuracy until $L+1$ exceeds $|2\gamma|\langle r\rangle_c$ severalfold. For $q=0$ the coefficient vanishes with the cusp.

The simplest state of nonzero total angular momentum multiplies the cusp by $z_1=r_1\cos\theta_1$. The product $\cos\theta_1P_l(\mathbf n_1\cdot\mathbf n_2)$ has $l_2=l$ and $l_1=l\pm1$. Its $l_1=l+1$ part at $\mathbf n_1=\mathbf n_2$ is $\frac{2l+3}{4\pi}\int P_{l+1}(x)\,(\mathbf n'\cdot\hat{\mathbf z})P_l(x)\,d\Omega'$ with $x=\mathbf n'\cdot\mathbf n_2$. About the axis $\mathbf n_2$ the azimuthal average of $\mathbf n'\cdot\hat{\mathbf z}$ is $x\cos\theta_2$, and the recurrence gives $\int xP_lP_{l+1}dx=\frac{l+1}{2l+1}\frac{2}{2l+3}$, so the part is $\frac{l+1}{2l+1}\cos\theta_2$. The cut $l_1,l_2\le L$ removes this fraction of the single wave $L$, which is $O(L^{-2})$ by (7). For this factor the $1/(L+1)$ term survives unchanged.

**3. The variational function**

A configuration-interaction (CI) calculation does not project the true function; it minimises the energy in the space $l\le L$. Let $P$ project on that space, $Q=1-P$ and $V=q/u$. The energy is quadratic in the tail: since $(H-E)\psi=0$,

$$\langle P\psi|H-E|P\psi\rangle=\langle\psi-Q\psi|H-E|\psi-Q\psi\rangle=\langle Q\psi|H-E|Q\psi\rangle.\tag{15}$$

In wave $l$ both the centrifugal and the radial kinetic energy are of order $\lambda^2/r^2$, against $V\sim\lambda/r$. With the norm $\lambda^{-6}$ the wave contributes $\lambda^{-4}$ and the sum is $O(L^{-3})$. For the lowest state of the given symmetry the CI energy $E_L$ lies between $E$ and the energy of $P\psi$, so $E_L-E$ is at most of that order. The contact density instead is linear in the tail and samples it at its maximum, with no small volume factor.

Write $\psi_{\rm CI}=P\psi+\chi$. All of $H$ but $V$ commutes with $P$, so $P(H-E)\psi=0$ gives $P(H-E)P\psi=-PVQ\psi$. Subtracting this from $P(H-E_L)\psi_{\rm CI}=0$,

$$P(H-E_L)\chi=PVQ\psi+(E_L-E)P\psi.\tag{16}$$

The last term is $O(L^{-3})$. The size of $\chi$ at coalescence follows from a local, leading-order argument, which is not a rigorous bound. The tail lives within $r/L\ll r$ of coalescence, where space is locally flat and wave $l$ corresponds to a relative momentum $k_\perp=\lambda/r$ transverse to $\mathbf r$. The cut, midway between $\lambda=L+\frac12$ and $L+\frac32$, lies at $K=(L+1)/r$. From $\nabla^2u=2/u$ and the transform $4\pi/k^2$ of $1/u$, the transform of $u$ is $-8\pi/k^4$. With $\int dk_\parallel(k_\perp^2+k_\parallel^2)^{-2}=\pi/2k_\perp^3$,

$$Q\psi(0)=-8\pi\gamma\psi_0\int_K^\infty\frac{2\pi k_\perp dk_\perp}{(2\pi)^3}\frac{\pi}{2k_\perp^3}=-\frac{\gamma\psi_0}{K},\tag{17}$$

which is the tail $-\gamma\psi_0rs_L$ of section 2. For $k\sim K$ the operator $H-E_L$ is $k^2$ up to relative corrections $1/K$, and $V$ acts as a convolution, so (16) gives

$$\chi(0)=-\frac{32\pi^2q\gamma\,\psi_0}{(2\pi)^6}\int_{k_\perp<K}\frac{d^3k}{k^2}\int_{k'_\perp>K}\frac{d^3k'}{|\mathbf k-\mathbf k'|^2k'^4}.\tag{18}$$

The integrand is positive. Extending the $\mathbf k$ integral to all space can only increase it, and $\int d^3k/(k^2|\mathbf k-\mathbf k'|^2)$ converges and is proportional to $1/k'$ by scaling. What remains is $\int k'^{-5}d^3k'$ over $k'_\perp>K$, which is finite. The double integral thus exists and is proportional to $K^{-2}$ by dimensions. Since $q\gamma=\frac12$ for either sign of $q$, $\chi(0)=-c\,\psi_0r^2/(L+1)^2$ with one constant $c>0$. In this approximation CI and projection share the leading terms (14), while the $L^{-2}$ term of (12) becomes $(\gamma^2-2c)\langle r^2\rangle_c/(L+1)^2$.

If $\delta_L=\delta[1+a/(L+1)+b/(L+1)^2]$, the terms in $a$ cancel in the combination

$$(L+1)\delta_L-L\delta_{L-1}=\delta\Big[1-\frac{b}{L(L+1)}\Big],\tag{19}$$

which is the two-point extrapolation.

**4. Darwin term and annihilation rate**

The Darwin term of the Pauli reduction of the Dirac equation is $(\alpha^2/8)\nabla^2V$ for an electron with potential energy $V$, where $c=1/\alpha$. Applied to each electron with $V=1/u$ and $\nabla^2u^{-1}=-4\pi\delta(\mathbf u)$, it defines the two-electron Darwin operator of the Breit–Pauli Hamiltonian, whose first-order energy is

$$E_{D2}=2\cdot\frac{\alpha^2}{8}\cdot(-4\pi)\,\delta=-\pi\alpha^2\delta.\tag{20}$$

For annihilation the starting point is the Dirac spin-averaged two-photon cross section on an electron at rest. With Lorentz factor $y$, $p=\sqrt{y^2-1}$ and classical electron radius $r_0$,

$$\sigma=\frac{\pi r_0^2}{y+1}\Big[\frac{y^2+4y+1}{p^2}\ln(y+p)-\frac{y+3}{p}\Big].\tag{21}$$

For a slow positron $y\to1$, $p\to v/c$ and $\ln(y+p)\to p$, so the bracket tends to $6/p-4/p$ and $\sigma v\to\pi r_0^2c$. The rate is $\sigma v$ times the electron density at the positron, which is $\delta$. With $r_0=\alpha^2$,

$$\Gamma=\pi r_0^2c\,\delta=\pi\alpha^3\delta,\tag{22}$$

to leading order in $\alpha$ and averaged over spins. Both observables are constants times $\delta$, so by (14) their error relative to the $L\to\infty$ value is $2\gamma\langle r\rangle_c/(L+1)$ to leading order.

**5. Worked example**

The model is (1) with $\omega=\frac12$, a trap quantum of 13.6057 eV, for both signs of $q$. The reference is the nonrelativistic solution of this model; (20) and (22) are first-order quantities evaluated on it, without higher relativistic or radiative terms.

At coalescence $\mathbf R=\mathbf r$, so the density is proportional to $e^{-2\omega r^2}=e^{-r^2}$ for either $q$. From $\int_0^\infty r^ne^{-r^2}dr=\sqrt\pi/4,\ 1/2,\ 3\sqrt\pi/8$ for $n=2,3,4$, the moments are $\langle r\rangle_c=2/\sqrt\pi$ and $\langle r^2\rangle_c=3/2$. With 1 bohr = 0.529177 Å these are 0.59711 Å and 0.42004 Å$^2$, and $|\gamma|=0.94486$ Å$^{-1}$. Then $|2\gamma\langle r\rangle_c|=2\times0.94486\times0.59711=1.1284$ and $\gamma^2\langle r^2\rangle_c=0.94486^2\times0.42004=0.3750$.

The centre-of-mass factor integrates to one, so $\delta=\phi(0)^2$ for normalised $\phi$. For (3), $\int_0^\infty u^2(1+u+u^2/4)e^{-u^2/4}du=2\sqrt\pi+8+3\sqrt\pi$, so $\delta=1/[4\pi(8+5\sqrt\pi)]=0.004719$ bohr$^{-3}=0.031847$ Å$^{-3}$, at $E=54.4228$ eV. For $q=-1$, diagonalising the relative Hamiltonian in 24 orthogonal polynomials in $u$ times $e^{-\omega u^2/4}$ gives $E=22.8531$ eV, $\delta=0.103198$ bohr$^{-3}=0.696415$ Å$^{-3}$ and $g'(0)/g(0)=-0.94486$ Å$^{-1}$, the value (10), which was not imposed. With $\alpha=1/137.036$ and 1 hartree = 27.21139 eV the factor in (20) is $-6.74582\times10^{-4}$ eV Å$^3$, and $\pi r_0^2c=7.47884$ Å$^3$/ns. Hence $E_{D2}=-6.74582\times10^{-4}\times0.031847=-2.148\times10^{-5}$ eV and $\Gamma=7.47884\times0.696415=5.208$ ns$^{-1}$.

Projected values come from Gauss–Legendre quadrature of the reference functions over $\theta$ and $r$, without renormalisation. At $L=0$, $s_0=4/3$ and (9) gives $0.031847\,(1+1.1284\times\frac43+0.3750\times\frac{16}9)=0.10099$ Å$^{-3}$; the quadrature gives 0.100993 Å$^{-3}$. At $l=80$, (13) predicts for $\lambda^2(\delta_l-\delta_{l-1})/\delta$ the values $(\mp1.12838-0.75/80.5)\,\lambda^2/(\lambda^2-1)$, which are $-1.1379$ for $q=+1$ and $+1.1192$ for $q=-1$. The quadrature gives $-1.1379$ and $+1.1188$. The first pair agrees because (3) has no $u^3$ term. For $q=-1$ that term is present, and the difference between the quadrature and the three terms of (12) falls with exponent 2.97 in $L+1$ between $L=20$ and 40.

The CI basis for wave $l$ is $P_l(x)$ times 12 orthogonal polynomials in $\rho=(r_1^2+r_2^2)^{1/2}$ with the factor $e^{-\omega\rho^2/2}$, times $(s/t)^l$ and 14 Jacobi polynomials in $s/t$. Functions of $r_<$ and $r_>$ carry the structure (6) directly, which keeps the radial expansion short. The lowest root was found by inverse iteration. These basis sizes were not varied, so the last digits of the CI values, and especially the scaled CI–projection differences below, may carry a residual radial-basis error. Errors in the tables are relative to the reference $\delta$.

Electron pair:

| $L$ | $E_L-E$ (eV) | $\delta_L$ (Å$^{-3}$) | error | $E_{D2}$ ($10^{-5}$ eV) |
|---|---|---|---|---|
| 0 | 0.934 | 0.101161 | +2.176 | −6.824 |
| 2 | $1.96\times10^{-2}$ | 0.044570 | +0.399 | −3.007 |
| 5 | $2.29\times10^{-3}$ | 0.037964 | +0.192 | −2.561 |
| 6 | $1.43\times10^{-3}$ | 0.037069 | +0.164 | −2.501 |
| 14 | $1.40\times10^{-4}$ | 0.034257 | +0.0757 | −2.311 |

Electron–positron pair:

| $L$ | $E_L-E$ (eV) | $\delta_L$ (Å$^{-3}$) | error | $\Gamma$ (ns$^{-1}$) |
|---|---|---|---|---|
| 0 | 1.62 | 0.242193 | −0.652 | 1.811 |
| 2 | 0.217 | 0.460078 | −0.339 | 3.441 |
| 5 | $3.75\times10^{-2}$ | 0.568389 | −0.184 | 4.251 |
| 6 | $2.46\times10^{-2}$ | 0.585904 | −0.159 | 4.382 |
| 14 | $2.78\times10^{-3}$ | 0.644155 | −0.0750 | 4.818 |

At $L=14$ the leading term (14) predicts $\pm1.1284/15=\pm0.0752$, against $+0.0757$ and $-0.0750$. At $L=0$ it predicts $\pm1.13$ and fails, as the expansion parameter is not small. Between $L=9$ and 14 the errors fall as powers of $L+1$ with exponents 1.01 and 0.99 for $\delta$, and 3.04 and 2.90 for the energy. For electrons at $L=14$ the energy is off by $1.40\times10^{-4}/54.42=2.6\times10^{-6}$ of its value and the Darwin energy by 7.6 % of its value. The leading term reaches 1 % at $L=1.1284/0.01-1\approx112$. Least-squares quadratics over $L=6,\dots,14$, of $(L+1)(\delta_L/\delta-1)$ in $1/(L+1)$ and of $\lambda^2(\delta_l-\delta_{l-1})/\delta$ in $1/\lambda$, have the intercepts $+1.127$ and $-1.127$ for electrons and $-1.126$ and $+1.124$ for the electron–positron pair, within 0.4 % of the predicted magnitude 1.1284.

The difference of CI and projected values, times $(L+1)^2/\delta$, is $-0.296$ for $q=+1$ and $-0.370$ for $q=-1$ at $L=14$, and the unscaled difference falls with exponents 1.94 and 1.89 between $L=9$ and 14. Sign and order are those of (18), and the shift cancels most of the projected coefficient $+0.375$, so at $L=14$ the leading term alone is more accurate for CI than for the projection (at $L=0$ it is not). Equation (18) also requires a common limit for both $q$, and the two numbers have not reached one by $L=14$: their separation still grows, from 0.065 at $L=9$ to 0.074 at $L=14$. The constant $c$ was not evaluated here, so these data test the sign and order of (18) but not its magnitude or the common limit.

Extrapolation by (19) from $L=5,6$ gives $7\times0.037069-6\times0.037964=0.0317$ Å$^{-3}$ and $7\times0.585904-6\times0.568389=0.6910$ Å$^{-3}$. The errors relative to the reference drop from $+16.4$ % and $-15.9$ % to $-0.48$ % and $-0.78$ %, and the observables become $-2.138\times10^{-5}$ eV and 5.168 ns$^{-1}$. From $L=13,14$ the errors are $-0.07$ % and $-0.05$ %, with $-2.147\times10^{-5}$ eV and 5.206 ns$^{-1}$. The term in $b$ alone would reduce the error by the factor $(14\times15)/(6\times7)=5$ between these two cases; the observed reduction is larger, so terms beyond $b$ still contribute in this range of $L$.
